# Magnetoresistance from Spin Accumulation on a Nonmagnetic Island

A nonmagnetic island is joined to a left and a right ferromagnetic lead by two identical tunnel contacts. The algebra uses atomic units, $\hbar=e=m_e=1$. The leads have electrochemical potentials $\mu_L$ and $\mu_R$, with $V=\mu_L-\mu_R>0$, and $I$ is the particle current from left to right. The electric current has the opposite sign, which does not affect a resistance ratio. The magnetizations are collinear, and $s=+1$ or $-1$ labels the majority or minority spin of the left lead. The number $\eta=+1$ denotes parallel and $\eta=-1$ antiparallel magnetizations. The magnetoresistance is defined relative to the parallel resistance,

$$
\mathrm{TMR}=\frac{R_{AP}-R_P}{R_P}=\frac{G_P}{G_{AP}}-1 .
$$

Tunneling conserves spin, and an electron crosses the two contacts in separate events, with no phase relation between them. The spin populations are uniform across the island, whose own resistance is neglected. The charging energy and the level spacing are far below the thermal energy. Spin relaxation on the island is absent at first and is added later.

The tunnel rate follows from the decay of an island level at energy $\varepsilon_0$, coupled by a matrix element $t$ to lead states $\varepsilon_k$. Eliminating the lead amplitudes from the Schrödinger equation gives, for the level amplitude $a$ with its free phase removed,

$$
\dot a(\tau)=-|t|^2\sum_k\int_0^\tau e^{-i(\varepsilon_k-\varepsilon_0)(\tau-\tau')}a(\tau')\,d\tau' .
$$

For a wide band with constant density of states $\rho_s$, the sum becomes $2\pi\rho_s\delta(\tau-\tau')$. The delta function sits at the end of the integration range, so half of it counts, and $\dot a=-\pi|t|^2\rho_s a$. The probability $|a|^2$ therefore decays at the rate

$$
\Gamma_s=2\pi|t|^2\rho_s .
$$

The rates through the two contacts are written

$$
\Gamma_{Ls}=\Gamma_0(1+sP),\qquad \Gamma_{Rs}=\Gamma_0(1+\eta sP),\qquad 0\le P<1 .
$$

This defines $P$ as the polarization of the tunnel conductance. It equals the polarization of the lead density of states if $|t|^2$ is the same for both spins.

Let $p_s(\varepsilon)$ be the occupation of an island state and $f_L,f_R$ the Fermi functions of the leads. Electrons enter from the left at the rate $\Gamma_{Ls}f_L(1-p_s)$ and return at the rate $\Gamma_{Ls}(1-f_L)p_s$. The products $f_Lp_s$ cancel in the difference, which leaves $\Gamma_{Ls}(f_L-p_s)$. In the steady state, what enters from the left leaves to the right:

$$
\Gamma_{Ls}(f_L-p_s)=\Gamma_{Rs}(p_s-f_R).
$$

Let the island have $N$ states per unit energy for each spin, with $N$ and the rates constant over the energies that matter. For two Fermi functions of equal temperature, $\int(f_L-f_R)\,d\varepsilon=\mu_L-\mu_R$, since shifting a unit step, thermally smeared or not, by $\Delta\mu$ adds the area $\Delta\mu$. The number of electrons of spin $s$ likewise defines an island potential $\mu_s$ through $\int(p_s-f_R)\,d\varepsilon=\mu_s-\mu_R$. Multiplying the balance by $N$ and integrating gives

$$
G_{Ls}(\mu_L-\mu_s)=G_{Rs}(\mu_s-\mu_R),\qquad G_{Ls}=N\Gamma_{Ls},\quad G_{Rs}=N\Gamma_{Rs}.
$$

Energy relaxation within one spin population redistributes electrons without changing their number, so this integrated balance holds with or without it. The conductance of one contact, summed over spin, is $G=2N\Gamma_0$, so that $G_{Ls}=(G/2)(1+sP)$.

In the parallel state $G_{Ls}=G_{Rs}$, and both spins have $\mu_s=\bar\mu$, where $\bar\mu=(\mu_L+\mu_R)/2$. The current is spin polarized, but each contact removes each spin as readily as the other supplies it, and no spin accumulates. Half the bias falls across each contact:

$$
I_P=\sum_s\frac G2(1+sP)\frac V2=\frac{GV}{2},\qquad G_P=\frac G2 .
$$

In the antiparallel state $G_{Rs}=(G/2)(1-sP)$. Solving the balance for $\mu_s$, with $G_{Ls}+G_{Rs}=G$, gives

$$
\mu_s=\frac{(1+sP)\mu_L+(1-sP)\mu_R}{2}=\bar\mu+\frac{sPV}{2}.
$$

The left contact supplies spin $+1$ easily and the right contact removes it with difficulty, so this spin piles up; the other is depleted. The splitting is

$$
m=\mu_{+}-\mu_{-}=PV .
$$

The two shifts are opposite and equal, so the island holds a net spin without a net charge relative to $\bar\mu$. For any symmetric splitting $m$, the current through the left contact is

$$
I_{AP}=\sum_s\frac G2(1+sP)\left(\frac V2-\frac{sm}{2}\right)=\frac G2(V-Pm).
$$

The terms linear in $s$ vanish in the sum, while the product of $sP$ and $-sm/2$ has the same sign for both spins. Inserting $m=PV$ gives $G_{AP}=(G/2)(1-P^2)$, and hence

$$
\boxed{\mathrm{TMR}=\frac{1}{1-P^2}-1=\frac{P^2}{1-P^2}} .
$$

The expression for $I_{AP}$ also identifies the cause. If $m$ is forced to zero, then $I_{AP}=GV/2=I_P$ and the magnetoresistance vanishes. The accumulated spin raises the potential of the spin that the left contact transmits best, and so reduces the inflow where it would be largest.

For comparison, consider one tunnel junction directly between the same two ferromagnets. If the tunnel matrix elements are the same for both spins, the golden rule makes its conductance proportional to the product of the two densities of states, summed over spin,

$$
\sum_s(1+sP)(1+\eta sP)=2(1+\eta P^2),
$$

and therefore

$$
\mathrm{TMR}_{\rm Julliere}=\frac{1+P^2}{1-P^2}-1=\frac{2P^2}{1-P^2}.
$$

The sequential value is half of this. In the direct junction both magnetizations enter one tunneling event; with the island, each event involves one ferromagnet, and the accumulated spin alone carries information from one contact to the other.

Spin relaxation removes that information. Let it make the difference of the two populations decay at the rate $1/\tau_s$. The difference is $Nm$, and each flip changes it by two, so the net flow from $+$ to $-$ is $Nm/(2\tau_s)$. In the antiparallel state this flow equals the net supply of spin $+1$ by the contacts:

$$
\frac G4\left[(1+P)(V-m)-(1-P)(V+m)\right]
=\frac G2(PV-m)=\frac{Nm}{2\tau_s}.
$$

With $\tau_d=N/G=1/(2\Gamma_0)$ and $\gamma=\tau_d/\tau_s$, the last equality becomes $PV-m=\gamma m$, so

$$
m=\frac{PV}{1+\gamma},\qquad
G_{AP}=\frac G2\left(1-\frac{P^2}{1+\gamma}\right).
$$

The time $\tau_d$ is the dwell time in the antiparallel state, where the total escape rate is $2\Gamma_0$ for either spin. The parallel state has $m=0$ and is unaffected. Division gives

$$
\mathrm{TMR}=\frac{1+\gamma}{1+\gamma-P^2}-1=\frac{P^2}{1+\gamma-P^2}.
$$

The original result requires $\gamma\ll1-P^2$, which is stricter than $\gamma\ll1$ when $P$ is near one. As $P\to1$, the result without relaxation diverges because the antiparallel current is blocked. Relaxation opens a path through a spin flip, and the ratio then tends to $1/\gamma$. For $\gamma\gg1$ it falls as $P^2/\gamma$.

The contacts must also match. Let their conductances be $G_L=G(1+\delta)$ and $G_R=G(1-\delta)$, with equal $P$ and no relaxation. Each spin sees two conductances in series. In the parallel state,

$$
G_P=\sum_s\frac{1+sP}{2}\,\frac{G_LG_R}{G_L+G_R}=\frac G2(1-\delta^2).
$$

In the antiparallel state the sum of the two factors in the denominator is $(1+\delta)(1+sP)+(1-\delta)(1-sP)=2(1+s\delta P)$, so

$$
G_{AP}=\frac G4(1-\delta^2)(1-P^2)\sum_s\frac1{1+s\delta P}
=\frac G2\,\frac{(1-\delta^2)(1-P^2)}{1-\delta^2P^2}.
$$

The ratio gives

$$
\mathrm{TMR}=\frac{1-\delta^2P^2}{1-P^2}-1=\frac{P^2(1-\delta^2)}{1-P^2}.
$$

When one contact is much more transparent, it holds both spins near the potential of its own lead, and the accumulation disappears.

Charging can change the result in the other direction. Take a single island level that cannot hold two electrons, at a bias so large that $f_L=1$ and $f_R=0$. With probabilities $p_0$ for the empty level and $p_s$ for one electron, the steady state requires $\Gamma_{Ls}p_0=\Gamma_{Rs}p_s$. In the parallel state $p_+=p_-=p_0=1/3$, and the current is $2\Gamma_0p_0=2\Gamma_0/3$. In the antiparallel state $p_s=p_0(1+sP)/(1-sP)$, and normalization gives

$$
\frac1{p_0}=1+\frac{1+P}{1-P}+\frac{1-P}{1+P}
=1+\frac{2(1+P^2)}{1-P^2}=\frac{3+P^2}{1-P^2}.
$$

The current is again $2\Gamma_0p_0$, so

$$
\mathrm{TMR}=\frac{3+P^2}{3(1-P^2)}-1=\frac{4P^2}{3(1-P^2)} .
$$

The accumulated electron now also blocks the opposite spin. For $P=0.4$, a rate equation for the many-electron states gives 19.05 % when double occupation is free and 25.40 % in this blocked case, in agreement with the two formulas.

A finite bias need not spoil the result, even when the density of states varies with energy. Suppose that $\Gamma_0$ and $P$ are constant and that each spin population is thermalized. Let $n_s$ be the island density of spin $s$, and let $n_L,n_R$ be the densities per spin that the island would have at the lead potentials, for the actual position of its band. The balance is then linear in densities:

$$
(1+sP)(n_L-n_s)=(1+\eta sP)(n_s-n_R).
$$

For $\eta=1$ it gives $n_s=(n_L+n_R)/2$; for $\eta=-1$ it gives $n_s=[(1+sP)n_L+(1-sP)n_R]/2$. The total is $n_L+n_R$ in both cases, so neutrality fixes the same band position in both. The currents per island volume are $\Gamma_0(n_L-n_R)$ and $\Gamma_0(1-P^2)(n_L-n_R)$, and their ratio contains neither bias nor temperature. If $\Gamma_0$ depends on energy while $P$ does not, the result still holds in linear response, where every conductance carries the same thermal average of $N\Gamma_0$.

As an example, take a degenerate n-type InP layer 100 nm thick at 77 K, between ferromagnetic contacts with thin oxide barriers. The material enters mainly through its density of states, which sets the dwell time, and through its spin relaxation time. The inputs are rough typical values or design targets: $P=0.40$, electron density $n=5\times10^{18}\ \mathrm{cm^{-3}}$, mass ratio 0.08, mobility 2000 cm²/Vs and $\tau_s=50$ ps. Each contact has a resistance-area product of 30 Ω µm², the area is 1 µm², and the total bias is 0.010 eV per electron.

Without relaxation, the magnetoresistance is $0.16/0.84=19.05\ \%$, against 38.10 % for the direct junction. The parallel resistance is $2\times30=60\ \Omega$ and the antiparallel one $60/0.84=71.4\ \Omega$. The spin splitting is $0.40\times0.010=0.0040$ eV. The Fermi energy is 0.133 eV, and the thermal density of states per spin is 0.0281 eV⁻¹ nm⁻³. The spin splitting and this density of states give an accumulated spin density of about $1.12\times10^{17}\ \mathrm{cm^{-3}}$, roughly 2 % of the electron density.

In ordinary units, the dwell time is the elementary charge times the number of states of one spin per eV and area, times the contact resistance-area product. With 2.81 eV⁻¹ nm⁻², or $2.81\times10^6$ eV⁻¹ µm⁻²,

$$
\tau_d=(1.602\times10^{-19})(2.81\times10^{6})(30)\ \mathrm{s}\approx13.5\ \mathrm{ps}.
$$

Thus $\gamma=13.5/50=0.27$, and relaxation lowers the magnetoresistance to $0.16/(1.27-0.16)=14.4\ \%$ and the splitting to 0.00315 eV. A two-band estimate of nonparabolicity, with a gap of 1.4 eV, lengthens the dwell time by a factor of 1.15, which would give about 13.9 %. The same correction lowers the Fermi energy to about 0.124 eV, raises the accumulated spin density to about $1.3\times10^{17}\ \mathrm{cm^{-3}}$ and, at fixed mobility, shortens the spin diffusion length given below to about 880 nm.

Several other corrections are smaller. The island adds 0.62 Ω µm², which by itself changes 19.05 % to 18.66 %. The spin diffusion length, 944 nm, is well above the thickness, in keeping with uniform populations. The mean free path implied by the mobility is about 70 nm, close to the thickness, so the diffusive estimates of the island resistance and the spin diffusion length are rough. The charging energy, $6.0\times10^{-7}$ eV, and the level spacing, $3.6\times10^{-7}$ eV, lie far below the thermal energy of 0.0066 eV. The level spacing quoted here is the mean over all levels of one spin. The subbands from confinement across the 100 nm layer are about 0.016 eV apart at the Fermi level, more than the thermal energy, but about 17 of them are occupied and the thermal density of states of the film, 0.0277 eV⁻¹ nm⁻³, differs from the bulk value by less than 2 %. Interference corrections, estimated by the ratio of $e^2/h$ to the parallel conductance, are of order 0.2 %. At 77 K the bias exceeds the thermal energy, yet a calculation with the parabolic band and neutrality gives 19.05 % at both 77 K and 300 K, as the density argument requires. That comparison holds $P$ and the contact rates fixed and omits relaxation, so it does not predict the temperature dependence of a device.

One assumption at risk in a real device is the low contact resistance. A metal on InP can leave a Schottky barrier, taken here as roughly 0.5 eV. A simple estimate sets the band bending equal to this barrier and so leaves out the Fermi energy of the degenerate layer. For uniform doping, including it lowers the barrier at every depth, so the transmissions given here are low estimates for electrons at normal incidence; transverse momentum, or a skin thinner than its depletion width, works in the opposite direction. At the bulk doping the depletion layer is 11.8 nm wide, with an estimated transmission of $5.9\times10^{-6}$ at the Fermi level. A skin doped to $5\times10^{19}\ \mathrm{cm^{-3}}$ narrows it to 3.7 nm and raises the transmission to 0.022. If that factor simply multiplies the contact rate, at fixed $\tau_s$ and $P$, then $\gamma=0.27/0.022\approx12$ and the magnetoresistance drops to about 1.2 %. These numbers give orders of magnitude only. The transmission depends strongly on the band profile, the skin thickness and the transverse momentum, so the magnetoresistance can lie well below or well above this value. The value of 30 Ω µm² is therefore an ambitious target, since it must include whatever resistance the Schottky barrier adds to that of the oxide. The polarization matters as well: halving it to 0.20 at $\gamma=0.27$ leaves about 3.3 %. Within this model, a useful signal needs both a high polarization and contacts transparent enough that electrons leave before their spins relax, yet resistive enough to dominate the island. The numerical output below lists the inputs and the separate estimates.

## Calculated quantities

```
Golden-rule check, computed/formula rate: 1.0033
TMR at P=0.4 from many-body rates: 19.048 %
Same, double occupation forbidden, large bias: 25.397 %
INPUTS (rough or chosen)
Polarization P: 0.40
Bias: 0.010 eV per electron
Temperature: 77 K
Electron density: 5.0e+18 cm^-3
Mass ratio: 0.08
Island thickness: 100 nm
Contact resistance-area product: 30 ohm um^2
Area: 1.0 um^2
Spin relaxation time: 50 ps
Mobility: 2000 cm^2/Vs
Band gap: 1.4 eV
Oxide thickness: 1.2 nm
Relative permittivity, oxide: 9.0
Relative permittivity, InP: 12.5
Schottky barrier height: 0.50 eV
Doping of contact skin: 5.0e+19 cm^-3
RESULTS
Ideal TMR: 19.05 %
Julliere TMR, one junction: 38.10 %
Parallel resistance: 60.00 ohm
Antiparallel resistance: 71.43 ohm
Ideal spin splitting: 0.00400 eV
Accumulated spin density n_up-n_down: 1.123e+17 cm^-3
Fermi energy: 0.1333 eV
States per spin, 0 K: 0.02814 eV^-1 nm^-3
States per spin, 77 K: 0.02808 eV^-1 nm^-3
States per spin, 300 K: 0.02711 eV^-1 nm^-3
Dwell time: 13.50 ps
NEGLECTED EFFECTS
Dwell/spin relaxation time gamma: 0.2699
TMR with spin relaxation: 14.42 %
Splitting with spin relaxation: 0.00315 eV
Island resistance-area product: 0.624 ohm um^2
TMR with island resistance only: 18.66 %
Spin diffusion length: 944 nm
TMR at full bias, 77 K, real band: 19.0476 %
TMR at full bias, 300 K, real band: 19.0476 %
Dwell-time factor from nonparabolicity: 1.150
Thermal energy: 0.00664 eV
Charging energy: 6.03e-07 eV
Level spacing per spin: 3.56e-07 eV
Interference scale (e^2/h)/G_P: 0.00232
Oxide field from bias: 0.0417 MV/cm
Depletion width, bulk doping: 11.75 nm
Schottky transmission, bulk doping: 5.88e-06
Depletion width, doped skin: 3.72 nm
Schottky transmission, doped skin: 2.22e-02
```
